# Oxygen pressure, holes and cation vacancies in a Cu₂O-type oxide: test program

```python
"""Oxygen-pressure laws for cation vacancies in a Cu2O-type oxide.

Result under test, at fixed temperature and oxygen pressure P:
  neutral vacancies  V0 = K1 * P**(1/4)
  holes              p  = sqrt(K1*K2) * P**(1/8), if p = V1
V1: singly ionised vacancies; K1: formation constant;
K2 = V1*p/V0: ionisation constant. Densities are in cm^-3,
pressures in Torr, energies in eV. Material inputs are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e
T = 1073.0
KT = KB * T
GAP = 1.7                 # rough gap at the annealing temperature
MASS_H, MASS_E = 0.6, 1.0 # density-of-states masses / electron mass
ACCEPTOR = 0.30           # vacancy level above the valence band
FORMATION = 1.30          # neutral-vacancy free energy at P_REF
P_REF = 1e-3
SPIN = 2.0                # degeneracy of the neutral vacancy
LATTICE_NM = 0.427        # cubic cell with four cation sites
SITES = 4 / (LATTICE_NM * 1e-7)**3
EPS_R = 7.5


def band_density(mass, temperature):
    x = 2*np.pi*mass*const.m_e*const.k*temperature/const.h**2
    return 2*x**1.5*1e-6


NV, NC = band_density(MASS_H, T), band_density(MASS_E, T)

# Atom and site balance: unknowns O2, O on lattice, Cu on lattice, vacancy
balance = np.array([[2, 1, 0, 0],     # oxygen atoms conserved
                    [0, 0, 1, 0],     # copper atoms conserved
                    [0, -2, 1, 1],    # two cation sites per oxygen site
                    [0, 0, 0, 1]])    # one vacancy made
reaction = np.linalg.solve(balance, np.array([0, 0, 0, 1.0]))
o2_per_vacancy = -reaction[0]
assert abs(o2_per_vacancy - 0.25) < 1e-12
assert abs(reaction[1] - 0.5) < 1e-12


def closed_box(gas_start):
    """Average defect numbers by explicit summation over all states."""
    sites = hole_states = 1e6
    n0, n1 = np.meshgrid(np.arange(901.), np.arange(901.), indexing="ij")
    gas = gas_start - o2_per_vacancy*(n0 + n1)
    log_w = (gammaln(sites + 1) - gammaln(n0 + 1) - gammaln(n1 + 1)
             - gammaln(sites - n0 - n1 + 1)
             + gammaln(hole_states + 1) - gammaln(n1 + 1)
             - gammaln(hole_states - n1 + 1)
             + n0*np.log(6e-6) + n1*np.log(4e-9) - gammaln(gas + 1))
    whole = np.abs(gas - np.round(gas)) < 1e-6
    log_w = np.where(whole, log_w, -np.inf)
    weight = np.exp(log_w - log_w.max())
    weight /= weight.sum()
    return [float((weight*q).sum()) for q in (gas, n0, n1)]


box_a, box_b = closed_box(1e4), closed_box(1e8)
box_log = np.log(np.array(box_b) / np.array(box_a))
box_neutral, box_hole = box_log[1]/box_log[0], box_log[2]/box_log[0]
assert abs(box_neutral - 1/4) < 1e-3
assert abs(box_hole - 1/8) < 1e-3

# Fermi-Dirac integral by quadrature, using x = t**2
t_grid = np.linspace(0, 8, 1601)


def fermi_integral(eta):
    f = 2*t_grid**2/(1 + np.exp(t_grid**2 - eta))
    return 2/np.sqrt(np.pi)*np.sum((f[1:] + f[:-1])/2)*t_grid[1]


def equilibrium(P, donors=0.0, gap=GAP, full=True):
    """Return p, neutral vacancies, charged vacancies, Fermi level."""
    occupation = fermi_integral if full else np.exp
    gas_factor = (P/P_REF)**o2_per_vacancy

    def densities(ef):
        w0 = SPIN*np.exp(-FORMATION/KT)*gas_factor
        w1 = np.exp(-(FORMATION + ACCEPTOR - ef)/KT)*gas_factor
        norm = 1 + w0 + w1 if full else 1.0
        return (NV*occupation(-ef/KT), NC*occupation((ef - gap)/KT),
                SITES*w0/norm, SITES*w1/norm)

    def charge(ef):
        p, n, _, v1 = densities(ef)
        return p + donors - n - v1

    ef = brentq(charge, 0, gap, xtol=1e-14, rtol=1e-14)
    p, _, v0, v1 = densities(ef)
    return p, v0, v1, ef


def exponent(function, P):
    s = 1.01
    return np.log(function(P*s)/function(P/s))/(2*np.log(s))


# Mass-action constants and comparison with the Fermi-level solution
K1 = SPIN*SITES*np.exp(-FORMATION/KT)/P_REF**0.25
K2 = NV/SPIN*np.exp(-ACCEPTOR/KT)
NI = np.sqrt(NV*NC)*np.exp(-GAP/(2*KT))


def simple_holes(P):
    return np.sqrt(K1*K2)*P**0.125


pressures = [1e-5, 1e-3, 1e-1]
full = [equilibrium(P) for P in pressures]
for P, row in zip(pressures, full):
    assert abs(row[0]/simple_holes(P) - 1) < 0.01
    assert abs(row[1]/(K1*P**0.25) - 1) < 1e-3
decades = np.log(pressures[-1]/pressures[0])
slope_p = np.log(full[-1][0]/full[0][0])/decades
slope_v0 = np.log(full[-1][1]/full[0][1])/decades
assert abs(slope_p - 1/8) < 1e-3 and abs(slope_v0 - 1/4) < 1e-3

# Pressure at which neutral and ionised vacancies are equal
P_equal = (K2/K1)**4
row = equilibrium(P_equal, full=False)
assert abs(row[1]/row[2] - 1) < 2e-3

# Electrons: a deliberately small gap makes them matter
small_gap = 1.0
ni_small = np.sqrt(NV*NC)*np.exp(-small_gap/(2*KT))
p_small = equilibrium(P_REF, gap=small_gap, full=False)[0]
assert abs(p_small/np.hypot(ni_small, simple_holes(P_REF)) - 1) < 1e-8
slope_small = exponent(
    lambda P: equilibrium(P, gap=small_gap, full=False)[0], P_REF)
assert abs(slope_small - (1 - (ni_small/p_small)**2)/8) < 1e-5

# Exponent of the total vacancy density
p_mid, v0_mid, v1_mid, _ = full[1]
slope_total = exponent(lambda P: sum(equilibrium(P)[1:3]), P_REF)
assert abs(slope_total - (v0_mid/4 + v1_mid/8)/(v0_mid + v1_mid)) < 1e-3

# Residual donors
DONORS = 1e17
p_don = equilibrium(P_REF, donors=DONORS)[0]
slope_don = exponent(lambda P: equilibrium(P, donors=DONORS)[0], P_REF)
assert abs(slope_don - (p_don + DONORS)/(2*p_don + DONORS)/4) < 1e-3


# Doubly ionised oxygen interstitials carrying part of the charge
def holes_with_interstitials(x, share):
    return brentq(lambda p: p - (1 - share)*x**0.25/p
                  - share*x**0.5/p**2, 0.1, 10, xtol=1e-14)


SHARE = 0.10
for f in (SHARE, 0.5, 1.0):
    s = exponent(lambda x: holes_with_interstitials(x, f), 1.0)
    assert abs(s - (1 + f)/(4*(2 + f))) < 1e-5
slope_int = exponent(lambda x: holes_with_interstitials(x, SHARE), 1.0)

# Screening of the charged vacancies and holes by one another
EPS = EPS_R*const.epsilon_0


def screening(p):
    length = np.sqrt(EPS*const.k*T/(const.e**2*2*p*1e6))
    return length, const.e**2/(8*np.pi*EPS*length*const.k*T)


def screened_holes(P):
    p0 = simple_holes(P)
    return brentq(lambda p: np.log(p/p0) - screening(p)[1],
                  p0, 3*p0, rtol=1e-14)


p_scr = screened_holes(P_REF)
debye, shift = screening(p_scr)
# charging work from the explicit cloud of charge around a point charge
cloud = quad(lambda u: 4*np.pi*u**2*np.exp(-u)/(4*np.pi*u)/u, 0, 50)[0]
potential = -const.e*cloud/(4*np.pi*EPS*debye)
work = quad(lambda xi: xi*const.e*potential, 0, 1)[0]
assert abs(-work/(const.k*T)/shift - 1) < 1e-8
slope_scr = exponent(screened_holes, P_REF)
assert abs(slope_scr - 0.125/(1 - shift/2)) < 1e-5

# Quench: vacancies frozen, holes redistributed at the temperature of use
T_USE = 300.0
KT_USE = KB*T_USE
NV_USE = band_density(MASS_H, T_USE)
K2_USE = NV_USE/SPIN*np.exp(-ACCEPTOR/KT_USE)


def quenched_holes(P):
    frozen = sum(equilibrium(P)[1:3])

    def charge(ef):
        ionised = frozen/(1 + SPIN*np.exp((ACCEPTOR - ef)/KT_USE))
        return NV_USE*fermi_integral(-ef/KT_USE) - ionised

    ef = brentq(charge, 0, 1.0, xtol=1e-14)
    return NV_USE*fermi_integral(-ef/KT_USE)


frozen_mid = v0_mid + v1_mid
p_quench = quenched_holes(P_REF)
p_quadratic = (-K2_USE + np.sqrt(K2_USE**2 + 4*K2_USE*frozen_mid))/2
assert abs(p_quench/p_quadratic - 1) < 2e-3
slope_quench = exponent(quenched_holes, P_REF)

# Small corrections of the main example
boltz = equilibrium(P_REF, full=False)[0]
electron_pct = 100*(np.hypot(NI, simple_holes(1e-5))
                    / simple_holes(1e-5) - 1)
degeneracy_pct = 100*(p_mid/boltz - 1)
site_fraction = sum(full[-1][1:3])/SITES

print(f"temperature {T:.0f} K, kT = {KT:.5f} eV")
print(f"gap {GAP:.2f} eV, acceptor level {ACCEPTOR:.2f} eV")
print(f"masses: hole {MASS_H:.1f}, electron {MASS_E:.1f} (m_e)")
print(f"formation free energy {FORMATION:.2f} eV at {P_REF:.0e} Torr")
print(f"neutral-vacancy degeneracy {SPIN:.0f}, permittivity {EPS_R:.1f}")
print(f"cell edge {LATTICE_NM:.3f} nm, cation sites {SITES:.3e} cm^-3")
print(f"Nv = {NV:.3e} cm^-3, Nc = {NC:.3e} cm^-3")
print(f"intrinsic density ni = {NI:.3e} cm^-3")
print(f"O2 molecules used per vacancy = {o2_per_vacancy:.4f}")
print(f"K1 = {K1:.4e} cm^-3 Torr^(-1/4)")
print(f"K2 = {K2:.4e} cm^-3")
print(f"closed-box exponent, neutral vacancies = {box_neutral:.5f}")
print(f"closed-box exponent, holes = {box_hole:.5f}")
for P, (p, v0, v1, ef) in zip(pressures, full):
    print(f"P = {P:.0e} Torr: formula p = {simple_holes(P):.4e} cm^-3")
    print(f"  full p = {p:.4e}, V' = {v1:.4e} cm^-3")
    print(f"  full Vx = {v0:.4e} cm^-3, Fermi level = {ef:.4f} eV")
print(f"full-model exponent, holes = {slope_p:.5f}")
print(f"full-model exponent, neutral vacancies = {slope_v0:.5f}")
print(f"hole ratio over range = {full[-1][0]/full[0][0]:.4f}")
print(f"neutral ratio over range = {full[-1][1]/full[0][1]:.4f}")
print(f"Vx = V' at P = {P_equal:.1f} Torr (extrapolated)")
print(f"total-vacancy exponent at 1e-3 Torr = {slope_total:.4f}")
print(f"small-gap test: gap {small_gap:.1f} eV, exponent {slope_small:.4f}")
print(f"electron shift of p at 1e-5 Torr = {electron_pct:.3f} %")
print(f"degeneracy shift of p at 1e-3 Torr = {degeneracy_pct:.3f} %")
print(f"vacant site fraction at 0.1 Torr = {site_fraction:.2e}")
print(f"donors {DONORS:.0e} cm^-3: p = {p_don:.3e} cm^-3")
print(f"  exponent with donors = {slope_don:.4f}")
print(f"interstitial charge share {SHARE:.2f}: exponent {slope_int:.4f}")
print(f"screening length = {debye*1e9:.2f} nm, L = {shift:.4f}")
print(f"screened p = {p_scr:.3e} cm^-3, exponent = {slope_scr:.4f}")
print(f"frozen vacancies = {frozen_mid:.3e} cm^-3")
print(f"K2 at {T_USE:.0f} K = {K2_USE:.3e} cm^-3")
print(f"quenched p = {p_quench:.3e} cm^-3, exponent {slope_quench:.4f}")
print("every check passed")
```

Output:

```
temperature 1073 K, kT = 0.09246 eV
gap 1.70 eV, acceptor level 0.30 eV
masses: hole 0.6, electron 1.0 (m_e)
formation free energy 1.30 eV at 1e-03 Torr
neutral-vacancy degeneracy 2, permittivity 7.5
cell edge 0.427 nm, cation sites 5.138e+22 cm^-3
Nv = 7.889e+19 cm^-3, Nc = 1.697e+20 cm^-3
intrinsic density ni = 1.178e+16 cm^-3
O2 molecules used per vacancy = 0.2500
K1 = 4.5272e+17 cm^-3 Torr^(-1/4)
K2 = 1.5379e+18 cm^-3
closed-box exponent, neutral vacancies = 0.24989
closed-box exponent, holes = 0.12502
P = 1e-05 Torr: formula p = 1.9787e+17 cm^-3
  full p = 1.9813e+17, V' = 1.9743e+17 cm^-3
  full Vx = 2.5458e+16 cm^-3, Fermi level = 0.5535 eV
P = 1e-03 Torr: formula p = 3.5186e+17 cm^-3
  full p = 3.5178e+17, V' = 3.5139e+17 cm^-3
  full Vx = 8.0506e+16 cm^-3, Fermi level = 0.5003 eV
P = 1e-01 Torr: formula p = 6.2571e+17 cm^-3
  full p = 6.2494e+17, V' = 6.2472e+17 cm^-3
  full Vx = 2.5458e+17 cm^-3, Fermi level = 0.4471 eV
full-model exponent, holes = 0.12472
full-model exponent, neutral vacancies = 0.25000
hole ratio over range = 3.1542
neutral ratio over range = 9.9999
Vx = V' at P = 133.1 Torr (extrapolated)
total-vacancy exponent at 1e-3 Torr = 0.1483
small-gap test: gap 1.0 eV, exponent 0.0394
electron shift of p at 1e-5 Torr = 0.177 %
degeneracy shift of p at 1e-3 Torr = -0.079 %
vacant site fraction at 0.1 Torr = 1.71e-05
donors 1e+17 cm^-3: p = 3.054e+17 cm^-3
  exponent with donors = 0.1423
interstitial charge share 0.10: exponent 0.1310
screening length = 6.84 nm, L = 0.1518
screened p = 4.095e+17 cm^-3, exponent = 0.1353
frozen vacancies = 4.319e+17 cm^-3
K2 at 300 K = 5.321e+13 cm^-3
quenched p = 4.767e+15 cm^-3, exponent 0.0746
every check passed
```
